**Isotropic electron flux at the floor centre of a trench and a hole**

For isotropic electrons in straight flight between absorbing walls, the floor-centre flux relative to an open surface is 1/√(1+4A²) in a long trench and 1/(1+4A²) in a circular hole, where A is depth divided by width or diameter. The program asserts both formulas against numerical integrals over the mouth area for A = 0.5, 1, 2 and 5, and against forward-traced Maxwellian electrons for A = 5. The output gives 9.95 percent for the trench and 0.99 percent for the hole. Further assertions cover the isotropy of electrons behind a flat retarding sheath, the ion arrival fractions, the effect of a uniform vertical field, and mirror-like wall reflection. For the argon example the floor centre of the hole receives 95.5 percent of the open-surface ion flux, and a parallel-plate estimate gives about 0.1 ms to charge the floor by 3 V. That estimate is a lower bound: the film is not thin compared with the floor width, and edge fields lengthen the time to some tenths of a millisecond. A wall reflection probability of 0.2 raises the electron fraction in the hole to about 3 percent, so the 1 percent result depends on absorbing walls.

## Check in Python

```python
"""
Result under test: isotropic electrons travel straight into a feature with
absorbing walls. At the centre of its floor the flux, relative to an open
flat surface, is
    long trench    1/sqrt(1 + 4 A^2)
    circular hole  1/(1 + 4 A^2)
A = depth / width (or diameter); tan_edge = 1/(2A) is the tangent of the angle
between the vertical and the mouth edge, seen from the floor centre.
In the particle tests lengths are in half-widths, so the depth is 2A, and
velocities are in units of sqrt(2 T / m), so velocity squared is energy / T.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad, quad
from scipy.special import erf

rng = np.random.default_rng(12345)
SHAPES = ("trench", "hole")


def floor_fraction(shape, tangent):
    """Flux fraction arriving within the given edge tangent."""
    sine = tangent / np.sqrt(1 + tangent**2)
    return sine if shape == "trench" else sine**2


def mouth_integral(shape, aspect, cosine_weight=True, length=np.inf):
    """Sum over area elements of the mouth; width = 1, depth = aspect."""
    def kernel(y, x):
        r2 = x*x + y*y + aspect**2
        if cosine_weight:
            return aspect**2 / (np.pi * r2**2)
        return aspect / (2 * np.pi * r2**1.5)
    if shape == "trench":
        return dblquad(kernel, -0.5, 0.5, -length/2, length/2)[0]
    def rim(x):
        return np.sqrt(max(0.25 - x*x, 0.0))
    return dblquad(kernel, -0.5, 0.5, lambda x: -rim(x), rim)[0]


def trace_forward(aspect, drop=0.0, fixed_energy=None, patch=0.3):
    """Launch particles at the mouth, count hits on a small central patch.
    drop: accelerating energy gained between mouth and floor, in units of T."""
    depth, chunk, repeats = 2 * aspect, 500_000, 8
    hits = {"trench": 0, "hole": 0}
    for _ in range(repeats):
        if fixed_energy is None:
            vz = np.sqrt(rng.exponential(size=chunk))   # flux-weighted
        else:
            vz = np.full(chunk, np.sqrt(fixed_energy))
        if drop == 0:
            time = depth / vz
        else:
            acceleration = drop / (2 * depth)
            time = (np.sqrt(vz**2 + 2*acceleration*depth) - vz) / acceleration
        dx = rng.normal(size=chunk) / np.sqrt(2) * time
        dy = rng.normal(size=chunk) / np.sqrt(2) * time
        x = rng.uniform(-1, 1, chunk) + dx
        # walls are straight and the horizontal path is a straight line:
        # a start and an end inside the convex outline mean no wall contact
        hits["trench"] += np.count_nonzero(np.abs(x) < patch)
        radius = np.sqrt(rng.random(chunk))
        angle = rng.uniform(0, 2*np.pi, chunk)
        r2 = (radius*np.cos(angle) + dx)**2 + (radius*np.sin(angle) + dy)**2
        hits["hole"] += np.count_nonzero(r2 < patch**2)
    total = chunk * repeats
    return {"trench": hits["trench"] / total / patch,
            "hole": hits["hole"] / total / patch**2}


def fraction_with_field(shape, tangent, drop):
    """Maxwellian electrons, uniform vertical field, total energy gain drop*T."""
    def integrand(v):
        reach = tangent * (v + np.sqrt(v*v + drop)) / 2
        passed = erf(reach) if shape == "trench" else -np.expm1(-reach**2)
        return 2 * v * np.exp(-v*v) * passed
    return quad(integrand, 0, 8)[0]


def mirror_sum(shape, tangent, reflectivity):
    """Sum over the number of mirror-like wall bounces."""
    total = floor_fraction(shape, tangent)
    for n in range(1, 60):
        band = (floor_fraction(shape, (2*n + 1) * tangent)
                - floor_fraction(shape, (2*n - 1) * tangent))
        total += reflectivity**n * band
    return total


def count_bounces(shape, aspect, rays=400_000, cap=12):
    """Follow time-reversed rays from the floor centre up to the mouth."""
    r, phi = np.sqrt(rng.random(rays)), rng.uniform(0, 2*np.pi, rays)
    ux, uy = r*np.cos(phi), r*np.sin(phi)
    uz = np.sqrt(1 - r*r)
    x, y, height = np.zeros(rays), np.zeros(rays), np.zeros(rays)
    bounces = np.full(rays, cap)
    inside = np.ones(rays, dtype=bool)
    for n in range(cap):
        if shape == "trench":
            path = (np.sign(ux) - x) / ux
        else:
            u2, b = ux*ux + uy*uy, x*ux + y*uy
            root = np.sqrt(np.maximum(b*b - u2*(x*x + y*y - 1), 0))
            path = (root - b) / u2
        height = height + path * uz
        leaving = inside & (height >= 2 * aspect)
        bounces[leaving] = n
        inside &= ~leaving
        x, y = x + path*ux, y + path*uy
        if shape == "trench":
            ux = -ux
        else:
            norm = np.hypot(x, y)
            x, y = x / norm, y / norm
            normal_part = ux*x + uy*y
            ux, uy = ux - 2*normal_part*x, uy - 2*normal_part*y
    return bounces


# ---------- tests of the main result ----------
for test_aspect in (0.5, 1.0, 2.0, 5.0):
    for shape in SHAPES:
        direct = mouth_integral(shape, test_aspect)
        formula = floor_fraction(shape, 1 / (2 * test_aspect))
        assert abs(direct / formula - 1) < 1e-5, (shape, test_aspect)

width_nm, depth_nm = 50.0, 250.0
aspect = depth_nm / width_nm
tangent = 1 / (2 * aspect)
electron = {s: floor_fraction(s, tangent) for s in SHAPES}
integral = {s: mouth_integral(s, aspect) for s in SHAPES}
traced = trace_forward(aspect)
# tolerances are at least four standard deviations of the counted hits
assert abs(traced["trench"] / electron["trench"] - 1) < 0.015
assert abs(traced["hole"] / electron["hole"] - 1) < 0.07
assert round(100 * integral["trench"]) == 10
assert round(100 * integral["hole"]) == 1

# solid angle without the cosine weight (the common mistake)
alpha = np.arctan(tangent)
unweighted = {"trench": 2 * alpha / np.pi, "hole": 1 - np.cos(alpha)}
for shape in SHAPES:
    direct = mouth_integral(shape, aspect, cosine_weight=False)
    assert abs(direct / unweighted[shape] - 1) < 1e-5

# ---------- plasma example: argon, floating wafer ----------
te_ev, density_cm3, ion_t_ev = 3.0, 1e11, 0.05
pressure_mtorr, gas_k, cross_section_cm2 = 20.0, 300.0, 1e-15
k_film, film_nm, reflectivity = 2.7, 20.0, 0.2
ion_mass = 39.948 * const.atomic_mass
te_j = te_ev * const.e
edge_density = density_cm3 * 1e6 * np.exp(-0.5)
ion_flux = edge_density * np.sqrt(te_j / ion_mass)
sheath = 0.5 * np.log(ion_mass / (2 * np.pi * const.m_e))   # in units of T_e

# a flat retarding sheath: reduced flux, unchanged isotropy
v_min = np.sqrt(sheath)
passed = quad(lambda v: 2*v*np.exp(-v*v), v_min, 9)[0]
assert abs(passed / np.exp(-sheath) - 1) < 1e-6
thermal_speed = np.sqrt(2 * te_j / const.m_e)
electron_flux = edge_density * thermal_speed / (2*np.sqrt(np.pi)) * passed
assert abs(electron_flux / ion_flux - 1) < 1e-6
for cone in (0.1, 0.5, 2.0):
    for shape in SHAPES:
        def within(v):
            reach = cone * np.sqrt(max(v*v - sheath, 0))
            part = erf(reach) if shape == "trench" else -np.expm1(-reach**2)
            return 2 * v * np.exp(-v*v) * part
        share = quad(within, v_min, 9, limit=200)[0] / passed
        assert abs(share / floor_fraction(shape, cone) - 1) < 1e-4

# ions: one vertical energy, Maxwellian transverse motion
ion_ev = te_ev * (sheath + 0.5)
ion_reach = tangent * np.sqrt(ion_ev / ion_t_ev)
ion = {"trench": erf(ion_reach), "hole": -np.expm1(-ion_reach**2)}
ion_traced = trace_forward(aspect, fixed_energy=ion_ev/ion_t_ev, patch=0.1)
for shape in SHAPES:
    assert abs(ion_traced[shape] / ion[shape] - 1) < 0.025

# ---------- neglected effects ----------
field = {s: fraction_with_field(s, tangent, 1.0) for s in SHAPES}
field_traced = trace_forward(aspect, drop=1.0)
assert abs(field_traced["trench"] / field["trench"] - 1) < 0.015
assert abs(field_traced["hole"] / field["hole"] - 1) < 0.07
mirror = {s: mirror_sum(s, tangent, reflectivity) for s in SHAPES}
for shape in SHAPES:
    bounces = count_bounces(shape, aspect)
    assert abs(np.mean(bounces == 0) / electron[shape] - 1) < 0.07
    assert abs(np.mean(reflectivity**bounces) / mirror[shape] - 1) < 0.05

charge_density = const.epsilon_0 * k_film / (film_nm * 1e-9) * te_ev
current = const.e * ion_flux
charge_time = {s: charge_density / (current * (ion[s] - electron[s]))
               for s in SHAPES}
hole_area = np.pi * (width_nm * 1e-9 / 2)**2
hole_charges = charge_density * hole_area / const.e
film_field = te_ev / (film_nm * 1e-7) / 1e6
gas_density = pressure_mtorr*1e-3*const.torr / (const.k * gas_k)
free_path_cm = 100 / (gas_density * cross_section_cm2 * 1e-4)
debye_um = 1e6 * np.sqrt(const.epsilon_0 * te_j
                         / (density_cm3 * 1e6 * const.e**2))
wavelength_nm = 1e9 * const.h / np.sqrt(2 * const.m_e * te_j)
finite = {m: mouth_integral("trench", aspect, length=m*aspect)
          for m in (4, 10)}

# ---------- numbers for the text ----------
print(f"width {width_nm:.0f} nm, depth {depth_nm:.0f} nm, A = {aspect:.1f}")
print(f"edge tangent {tangent:.3f}, angle {np.degrees(alpha):.2f} degrees")
for s in SHAPES:
    print(f"{s}: electron fraction, formula {100*electron[s]:.3f} percent")
    print(f"{s}: mouth-area integral {100*integral[s]:.3f} percent")
    print(f"{s}: traced electrons {100*traced[s]:.2f} percent")
    print(f"{s}: solid angle only {100*unweighted[s]:.3f} percent")
print(f"trench/hole flux ratio {electron['trench']/electron['hole']:.2f}")
print(f"electron temperature {te_ev:.1f} eV")
print(f"plasma density {density_cm3:.1e} cm^-3")
print(f"sheath voltage {sheath*te_ev:.2f} V = {sheath:.2f} T_e/e")
print(f"open-surface flux, each species {ion_flux*1e-4:.3e} cm^-2 s^-1")
print(f"open-surface ion current {current*0.1:.2f} mA/cm2")
print(f"ion energy {ion_ev:.2f} eV, transverse T {ion_t_ev:.2f} eV")
for s in SHAPES:
    print(f"{s}: floor electron flux {electron[s]*ion_flux*1e-4:.3e} cm^-2 s^-1")
    print(f"{s}: ion arrival fraction {100*ion[s]:.1f} percent")
    print(f"{s}: parallel-plate time to charge floor by T_e/e {charge_time[s]*1e3:.3f} ms")
    print(f"{s}: electron fraction with that drop {100*field[s]:.2f} percent")
    print(f"{s}: with mirror reflection {100*mirror[s]:.2f} percent")
print(f"film k {k_film:.1f}, remaining thickness {film_nm:.0f} nm")
print(f"parallel-plate charges on hole floor at T_e/e: {hole_charges:.0f}")
print(f"film field at T_e/e: {film_field:.2f} MV/cm")
print(f"flux factor of barrier T_e that persists down to the floor: {np.exp(-1):.3f}")
print(f"wall reflection probability {reflectivity:.2f}")
for m, value in finite.items():
    print(f"trench of length {m} depths: {100*value:.3f} percent")
print(f"argon {pressure_mtorr:.0f} mTorr, {gas_k:.0f} K")
print(f"rough collision cross-section {cross_section_cm2:.1e} cm2")
print(f"electron mean free path {free_path_cm:.2f} cm")
print(f"Debye length {debye_um:.1f} um")
print(f"electron wavelength at energy T_e {wavelength_nm:.3f} nm")
print("verified")
```

Running it gives:

```
width 50 nm, depth 250 nm, A = 5.0
edge tangent 0.100, angle 5.71 degrees
trench: electron fraction, formula 9.950 percent
trench: mouth-area integral 9.950 percent
trench: traced electrons 9.96 percent
trench: solid angle only 6.345 percent
hole: electron fraction, formula 0.990 percent
hole: mouth-area integral 0.990 percent
hole: traced electrons 1.01 percent
hole: solid angle only 0.496 percent
trench/hole flux ratio 10.05
electron temperature 3.0 eV
plasma density 1.0e+11 cm^-3
sheath voltage 14.04 V = 4.68 T_e/e
open-surface flux, each species 1.633e+16 cm^-2 s^-1
open-surface ion current 2.62 mA/cm2
ion energy 15.54 eV, transverse T 0.05 eV
trench: floor electron flux 1.625e+15 cm^-2 s^-1
trench: ion arrival fraction 98.7 percent
trench: parallel-plate time to charge floor by T_e/e 0.154 ms
trench: electron fraction with that drop 12.70 percent
trench: with mirror reflection 14.47 percent
hole: floor electron flux 1.616e+14 cm^-2 s^-1
hole: ion arrival fraction 95.5 percent
hole: parallel-plate time to charge floor by T_e/e 0.145 ms
hole: electron fraction with that drop 1.42 percent
hole: with mirror reflection 3.04 percent
film k 2.7, remaining thickness 20 nm
parallel-plate charges on hole floor at T_e/e: 44
film field at T_e/e: 1.50 MV/cm
flux factor of barrier T_e that persists down to the floor: 0.368
wall reflection probability 0.20
trench of length 4 depths: 9.546 percent
trench of length 10 depths: 9.918 percent
argon 20 mTorr, 300 K
rough collision cross-section 1.0e-15 cm2
electron mean free path 1.55 cm
Debye length 40.7 um
electron wavelength at energy T_e 0.708 nm
verified
```
